# Overlayer thickness from the ratio of two photoemission lines

**Q.** You have a silicon wafer with a thin oxide on it, and you say that two photoemission peaks will give you the oxide thickness. A peak height depends on X-ray flux, cross-section and analyser efficiency. Where is the thickness in that?

**A.** It is in the loss of electrons on their way out. Let $L$ be the attenuation length: over a short path $ds$, a fraction $ds/L$ of the electrons leaves the peak, mostly by losing energy. Then

$$\frac{dI}{ds}=-\frac{I}{L}\quad\Rightarrow\quad \ln I=-\frac{s}{L}+\text{constant}\quad\Rightarrow\quad I(s)=I(0)\,e^{-s/L}.$$

I assume for now that the electrons which stay in the peak travel in straight lines. If the analyser accepts electrons at an angle $a$ from the surface normal, an electron from depth $z$ travels $s=z/\cos a$. It therefore escapes with probability $e^{-z/(L\cos a)}$.

**Q.** That is one electron from one depth. A peak collects electrons from all depths.

**A.** So add them up, first for a very thick piece of the film material. The analyser looks along a narrow beam of fixed cross-section, and a length $ds$ of that beam contains a number of emitters proportional to $n_o\,ds$, where $n_o$ is their density. Put the beam cross-section, X-ray flux, photoionisation cross-section and analyser efficiency into one factor $K_o$. The X-rays penetrate far deeper than the electrons can escape from, so I take the flux as uniform. Then

$$I_o^{\infty}=K_o n_o\int_0^\infty e^{-s/L}\,ds=K_o n_o L .$$

For a film of thickness $d$ the path stops at $s=d/\cos a$:

$$I_o=K_o n_o\int_0^{d/\cos a}e^{-s/L}\,ds=K_o n_o L\left(1-e^{-d/(L\cos a)}\right)=I_o^{\infty}\left(1-e^{-u}\right),\qquad u=\frac{d}{L\cos a}.$$

**Q.** You fixed the cross-section of the viewed beam. In some instruments it is the X-ray spot that limits the area.

**A.** Then the viewed cross-section is the spot area times $\cos a$. That factor multiplies every intensity taken at the same angle, so it will cancel when I form ratios.

**Q.** The substrate is a different material. Its electrons have one attenuation length in silicon and another in the oxide. Which one do you use?

**A.** Both, each in its place. Let $L_s$ be the attenuation length of the substrate line inside the substrate. A bare substrate gives $I_s^{\infty}=K_s n_s L_s$ by the same integral. Under the film, measure the path $s'$ from the interface. Every substrate electron must also cross the film, so

$$I_s=e^{-d/(L\cos a)}\,K_s n_s\int_0^\infty e^{-s'/L_s}\,ds'=I_s^{\infty}\,e^{-u}.$$

The length $L_s$ is contained entirely in $I_s^{\infty}$. What I have assumed is that the substrate line and the film line have the same attenuation length $L$ *inside the film*.

**Q.** You still have two bulk intensities that you don't know.

**A.** I need their ratio, and it can be measured. Define

$$R=\frac{I_o}{I_s},\qquad R_0=\frac{I_o^{\infty}}{I_s^{\infty}}.$$

$R$ comes from the sample. $R_0$ comes from a very thick film and a bare substrate, measured in the same instrument and geometry. Dividing the film result by the substrate result,

$$R=R_0\,\frac{1-e^{-u}}{e^{-u}}=R_0\left(e^{u}-1\right).$$

Divide by $R_0$, add 1 and take the logarithm:

$$e^{u}=1+\frac{R}{R_0}\quad\Rightarrow\quad \boxed{\,d=L\cos a\,\ln\!\left(1+\frac{R}{R_0}\right)}$$


**Q.** Samples carried through air pick up a carbon layer. That must spoil the result.

**A.** It weakens both lines. If the contamination has thickness $t$ and both lines have attenuation length $L_c$ in it, each is multiplied by $e^{-t/(L_c\cos a)}$, and the factor cancels in $R$. If the two lines have different attenuation lengths there, it does not cancel. The exact cancellation also relies on straight paths.

I tested this together with the main formula by adding up emission and loss slab by slab, without using the integrated formulas. The films were 0.5, 2 and 6 nm thick, the angles 0, 35 and 60 degrees, and $L$ was 3.5 nm. The substrate had its own attenuation length of 2.6 nm. With no cap, and with a 0.4 nm cap in which both lines had an attenuation length of 3.0 nm, the formula returned each thickness to within $10^{-5}$ nm.

**Q.** Give me a number for the oxide.

**A.** Take the oxide and elemental silicon 2p lines, excited by aluminium K-alpha X-rays. Rough typical inputs are $L=3.5$ nm and $R_0=0.9$. Let $a=35^\circ$ and $R=1.0$. Then

$$L\cos a=3.5\times0.8192=2.867\ \text{nm},\qquad \ln\!\left(1+\frac{1.0}{0.9}\right)=\ln 2.1111=0.7472,$$

$$d=2.867\times0.7472=2.14\ \text{nm}=21.4\ \text{angstrom}.$$

The fraction of the substrate signal that survives is $e^{-u}=1/2.1111=0.474$.

**Q.** For a thin film I would have guessed that the signal ratio is simply proportional to thickness. Why the logarithm?

**A.** Your guess is the thin-film limit. With $x=R/R_0$ small, $\ln(1+x)=x-x^2/2+\dots$, so to leading order

$$d\approx L\cos a\,\frac{R}{R_0}.$$

Here $x=1.11$ is not small, and the linear estimate gives 3.19 nm instead of 2.14 nm. It ignores two things that act in opposite directions. The deeper part of the film contributes less than the top, which lowers $R$; the substrate line has been weakened, which raises $R$ by more. The net effect is that the linear estimate is too large.

In the opposite limit, $x\gg1$, the 1 can be dropped and $d\approx L\cos a\,\ln(R/R_0)$. The thickness then depends on how much substrate signal is left.

**Q.** So how thick can the film be before the method stops working?

**A.** Start with the depth that supplies 95% of a bulk signal. It satisfies $1-e^{-z/(L\cos a)}=0.95$, so

$$z=L\cos a\,\ln 20=8.6\ \text{nm}$$

in this geometry. A film of that thickness leaves 5% of the substrate line.

Next, see how an error in $R$ enters. At fixed $R_0$, $L$ and $a$,

$$\frac{\partial d}{\partial R}=L\cos a\,\frac{1/R_0}{1+R/R_0}=\frac{L\cos a}{R_0+R}.$$

Since $R/(R_0+R)=(e^u-1)/e^u=1-e^{-u}$,

$$\delta d=L\cos a\left(1-e^{-u}\right)\frac{\delta R}{R}.$$

The formula contains $R$ and $R_0$ only through their quotient, so a small relative error in $R_0$ has, to first order, the same effect with the opposite sign. For our film, a 1% rise of $R$ adds 0.015 nm.

That looks harmless, but for thick films $\delta R/R$ itself grows with thickness, because the substrate line becomes weak. Suppose a bare substrate would give $N$ counts. The film leaves $Ne^{-u}$, whose relative counting error is $e^{u/2}/\sqrt N$ if the counts follow Poisson statistics and background is ignored. This part of the error alone gives

$$\delta d=L\cos a\,(1-e^{-u})\,\frac{e^{u/2}}{\sqrt N},$$

which grows exponentially for thick films. Within this straight-path model, the practical limit is set by counting time and background, not by the logarithm.

**Q.** You assumed equal attenuation lengths. Electrons of different energy do not have equal attenuation lengths.

**A.** Let me find the cost of a small difference. Keep $L$ for the substrate line in the film and give the film line $L(1-\eta)$. With $R_0$ measured for these same two lines,

$$\frac{R}{R_0}=e^{u}\left(1-e^{-u/(1-\eta)}\right).$$

To first order in $\eta$, $1/(1-\eta)\approx1+\eta$ and $e^{-u(1+\eta)}\approx e^{-u}(1-\eta u)$. Therefore

$$\frac{R}{R_0}\approx e^{u}-1+\eta u.$$

The formula, used with $L$, returns

$$u'=\ln\!\left(e^{u}+\eta u\right)=u+\ln\!\left(1+\eta u\,e^{-u}\right)\approx u+\eta u\,e^{-u},$$

so the relative error in thickness is

$$\frac{\delta d}{d}\approx\eta\,e^{-u}.$$

The two silicon 2p lines have kinetic energies of about 1383 eV (oxide) and 1387 eV (elemental), 4.2 eV apart before rounding. If $L$ grows roughly as the 0.75 power of energy, $\eta$ is 0.23% and the shift is 0.002 nm, which is negligible.

Now replace the oxide silicon line by oxygen 1s, at about 954 eV. Its attenuation length in the oxide comes out at 2.64 nm instead of 3.5 nm, so $\eta\approx0.25$. For the same film, the full calculation gives a shift of +0.28 nm, against about 0.25 nm from the first-order law. This is why the chemically shifted pair is the better choice for this formula.

**Q.** Could you check the whole thing by tilting the sample?

**A.** Partly. Write the result as

$$\ln\!\left(1+\frac{R}{R_0}\right)=\frac{d}{L}\,\frac{1}{\cos a}.$$

For a uniform film this is a straight line through the origin when plotted against $1/\cos a$. For our film the model predicts $R=0.76$ at normal emission, 1.00 at 35 degrees and 2.16 at 60 degrees.

The slope is $d/L$, however, not $d$. Tilting cannot reveal a wrong $L$, and the error passes straight through: if $L$ is raised by 10%, the thickness rises by 10%, here 0.21 nm.

**Q.** What if the film is not uniform? Deposited films often start as islands.

**A.** Then the formula underestimates the mean thickness. Suppose each patch is locally flat and shadowing by edges is ignored. The substrate signal is $I_s^\infty\langle e^{-u}\rangle$ and the film signal is $I_o^\infty(1-\langle e^{-u}\rangle)$, where the brackets average over the area. Hence $1+R/R_0=1/\langle e^{-u}\rangle$, and the inferred thickness is

$$d'=-L\cos a\,\ln\langle e^{-u}\rangle .$$

The exponential curves upward, so its average is at least the exponential of the average: $\langle e^{-u}\rangle\ge e^{-\langle u\rangle}$. Therefore $d'$ cannot exceed the mean thickness.

Take a Gaussian spread of thickness with mean $d$ and standard deviation $\sigma$, much smaller than $d$, and write $\ell=L\cos a$. For a deviation $y$ from the mean, completing the square gives

$$-\frac{y}{\ell}-\frac{y^2}{2\sigma^2}=-\frac{(y+\sigma^2/\ell)^2}{2\sigma^2}+\frac{\sigma^2}{2\ell^2}.$$

The shifted Gaussian has the same area as the original one, so

$$\langle e^{-u}\rangle=e^{-d/\ell+\sigma^2/(2\ell^2)}\quad\Rightarrow\quad d'=d-\frac{\sigma^2}{2L\cos a}.$$

With $\sigma=0.3$ nm the shift is only $-0.016$ nm.

Islands are another matter. Put the same amount of oxide on half the area, 4.28 nm thick, and leave the other half bare. Then

$$\langle e^{-u}\rangle=\tfrac12+\tfrac12(0.474)^2=0.612,\qquad d'=-2.867\,\ln0.612=1.41\ \text{nm},$$

although the mean thickness is still 2.14 nm. Tilting helps here. Since half the surface is bare, $\langle e^{-u}\rangle$ cannot fall below $1/2$, so $\ln(1+R/R_0)$ cannot rise above $\ln2$. The plot bends over instead of staying straight, within this model without shadowing.

**Q.** Your electrons travel in straight lines. Real ones are also deflected by atoms without losing energy.

**A.** Yes, and this decides what $L$ means. The inelastic mean free path counts energy loss alone. The $L$ in the formula should be an effective length that also includes the effect of deflections.

To estimate the difference, I followed random flights with isotropic emission, an inelastic length of 3.5 nm and isotropic deflections with a rough transport length of 20 nm, all the same in film and substrate. The film was 2.14 nm thick. With the deflections switched off, the formula returned 2.14 nm. With them on, and with the inelastic length still used as $L$, it returned 2.38 nm at 35 degrees, about 11% above the true value. The effective $L$ that restores the right answer is 3.15 nm.

**Q.** Is that effective length at least the same at every angle?

**A.** Nearly so at moderate angles: 3.14 nm at normal emission and about 3.2 nm at 60 degrees. At 75 degrees it rises to 3.43 nm. These values belong to isotropic deflections; real deflections are forward peaked, which changes the values at the larger angles. In this model, then, a fairly straight tilt plot up to 60 degrees does not show that elastic scattering is absent.

**Q.** So how far would you trust 2.14 nm on a real wafer?

**A.** To a few tenths of a nanometre, unless $L$ and $R_0$ have been calibrated. An oxide of about 2 nm on silicon is a realistic case, and the inputs are of typical size, but they are rough. The straight-path assumption breaks in real material: if an inelastic mean free path is used where the effective length belongs, the thickness comes out about 10% too high, or about 0.2 nm, as in the model above. For silicon dioxide at this energy the inelastic mean free path is estimated at about 3.9 nm, so 3.5 nm is already close to an effective length and should not be reduced a second time.

The substrate is also a crystal, and diffraction of the outgoing electrons changes its line with direction. If the line is 10% weaker than the bulk reference implies, an assumed size, the inferred thickness rises by 0.16 nm; if it is 10% stronger, it falls by 0.14 nm.

The interface is not perfectly sharp either. Suppose 0.2 nm of intermediate material attenuates the substrate line but is counted in neither peak. With the same $L$ in that layer, $R$ is multiplied by $e^{0.2/2.867}$, and the oxide appears 0.11 nm thicker. An analyser that accepts a cone of 10 degrees half-angle with uniform sensitivity adds only 0.02 nm when it limits the viewed area, and about 0.01 nm when the X-ray spot does.

**Q.** Then the second decimal means little.

**A.** As an absolute thickness, yes; I would report about 2.1 nm. Comparisons are better. For two uniform oxides measured at the same angle with the same $L$, the factor $L\cos a$ cancels from the ratio of their thicknesses, so an error in this common $L$ does not affect it. With elastic scattering the effective length depends on thickness, slightly at moderate angles such as 35 degrees and strongly near 75 degrees, and the cancellation is then only approximate. An error in $R_0$ does not cancel in general, because it sits inside the logarithm. The numerical output lists the individual shifts.

## Numbers as computed

```
INPUTS (rough typical values, SiO2 on Si)
attenuation length L = 3.5 nm
bulk intensity ratio R0 = 0.90 (no unit)
measured intensity ratio R = 1.00 (no unit)
emission angle a = 35 degrees; cos(a) = 0.8192
RESULT
L cos(a) = 2.867 nm
R/R0 = 1.1111; ln(1+R/R0) = 0.7472 (no unit)
thickness d = 2.14 nm
thickness d = 21.4 angstrom
substrate signal left, exp(-u) = 0.474 (no unit)
thin-film estimate L cos(a) R/R0 = 3.19 nm
depth giving 95% of bulk signal = 8.6 nm
random flights, no elastic scattering: d = 2.14 nm
slab-sum R at 0 degrees = 0.760 (no unit)
slab-sum R at 35 degrees = 1.000 (no unit)
slab-sum R at 60 degrees = 2.161 (no unit)
SHIFTS OF THE INFERRED THICKNESS
per 1% rise of R: +0.0151 nm
per 1% rise of R0: -0.0151 nm
L raised by 10%: +0.21 nm
substrate line 10% weaker: +0.16 nm
substrate line 10% stronger: -0.14 nm
rough energy exponent for L = 0.75 (no unit)
kinetic energy, elemental Si 2p = 1387 eV
kinetic energy, oxide Si 2p = 1383 eV
kinetic energy, O 1s = 954 eV
L difference, oxide Si 2p: 0.23 %
thickness shift, oxide Si 2p: +0.0023 nm
L of O 1s line in oxide = 2.64 nm
thickness shift, O 1s as film line: +0.28 nm
acceptance half-angle 10 degrees: +0.022 nm
uncounted interface of 0.2 nm: +0.11 nm
thickness spread sigma 0.3 nm: -0.016 nm
islands, half area at 4.28 nm: inferred 1.41 nm
ELASTIC SCATTERING (isotropic model, inelastic length = L)
rough transport length = 20 nm
0 degrees: inferred d = 2.39 nm, effective L = 3.14 nm
35 degrees: inferred d = 2.38 nm, effective L = 3.15 nm
60 degrees: inferred d = 2.34 nm, effective L = 3.21 nm
75 degrees: inferred d = 2.19 nm, effective L = 3.43 nm
```
